Does a scissor shift carry defect levels along with the conduction band?

**Question**

I am studying a deep defect in a SiC supercell with a semilocal functional. The host gap comes out too small, so I correct it with a scissor shift that raises the conduction band. The defect has an empty level near the middle of the gap. Since it is empty, I raised it by the same amount as the conduction band, which preserves its distance from the conduction edge. A colleague would leave it where it was, because it is localized. Does the scissor shift itself decide between us? And does it matter whether the gap opens at the top only, or at both edges?

**Answer**

The scissor shift supports neither rule in general. What counts is how much of the defect state is built from the host states being corrected, not whether the level is empty. A shallow donor can follow the conduction edge closely, while a deep level can follow neither edge. The division of the correction between the edges matters when part of the state lies outside the corrected host bands.

**What the correction acts on**

I use atomic units in the algebra and eV and angstrom for numbers. Let H be the one-electron Hamiltonian of the defect crystal, with eigenstates |n⟩. One might define the correction as

H′ = H + Δ_c Σ_empty |n⟩⟨n| + Δ_v Σ_filled |n⟩⟨n|.

The added terms are diagonal in the eigenstates of H. A defect level therefore moves by Δ_c if classed as empty and by Δ_v if classed as filled. The same orbital jumps by Δ_c − Δ_v when its label changes. Your rule follows from this definition, but it was put in by the classification.

The band correction was established for the perfect host, so let it act on host states. Let H₀ be the host Hamiltonian, and let P_c and P_v project on the conduction and valence bands for which the correction is meant to hold. The defect may add one orbital |i⟩ outside that space, with a correction Δ_i of its own. Then

H(λ) = H₀ + W + λ(Δ_c P_c + Δ_v P_v + Δ_i |i⟩⟨i|),

where W contains the defect potential, the orbital's energy and its coupling to the host. The parameter λ runs from 0 to 1. I keep W and the geometry fixed and take Δ_c ≥ 0 ≥ Δ_v. All energies refer to one fixed potential zero. Because H₀ commutes with its projectors, the host edges move by Δ_c and Δ_v.

**The shift of a defect level**

Let ψ be a normalized gap state, H(λ)ψ = εψ, that remains isolated as λ changes. Differentiating ε = ⟨ψ|H|ψ⟩ gives

dε/dλ = ⟨ψ|dH/dλ|ψ⟩ + ⟨dψ/dλ|H|ψ⟩ + ⟨ψ|H|dψ/dλ⟩.

Since Hψ = εψ, the last two terms equal ε d⟨ψ|ψ⟩/dλ, which vanishes because the norm is fixed. Define

w_c = ⟨ψ|P_c|ψ⟩, w_v = ⟨ψ|P_v|ψ⟩, w_i = |⟨i|ψ⟩|².

These weights add to one, and

dε/dλ = Δ_c w_c + Δ_v w_v + Δ_i w_i.

The full shift is the integral of the right side from λ = 0 to 1. Using the initial weights alone gives a first-order estimate, since the correction also changes ψ.

First take Δ_i = 0. Let d_c be the distance from the level up to the conduction edge and d_v its distance down to the valence edge. Subtracting the level's rate from that of the conduction edge, and the valence edge's rate from that of the level, gives

d(d_c)/dλ = Δ_c(1 − w_c) − Δ_v w_v ≥ 0,

d(d_v)/dλ = Δ_c w_c − Δ_v(1 − w_v) ≥ 0.

Neither distance shrinks. If Δ_c > 0, rigid motion with the conduction edge requires the first rate to vanish throughout, hence w_c = 1 along the whole path. Emptiness does not supply that condition.

**Is the gap correction enough?**

Measure the level from the valence edge instead. Subtract Δ_v, written as Δ_v(w_c + w_v + w_i), from its rate:

d(d_v)/dλ = (Δ_c − Δ_v)w_c + (Δ_i − Δ_v)w_i.

If the state lies wholly in the corrected host space, then P_c + P_v = 1 there and

Δ_c P_c + Δ_v P_v = Δ_v + (Δ_c − Δ_v)P_c.

The first term is a constant and cannot change ψ. The position above the valence edge then depends on the gap correction Δ_c − Δ_v, not on its division. With an outside orbital this fails: the constant would also have to act on |i⟩. Besides the gap correction you then need Δ_i − Δ_v, so the corrections of the orbital and of the valence edge must refer to the same potential zero.

What counts as "outside" is a physical choice. All bands of a crystal, taken to arbitrarily high energy, form a complete set. If Δ_c were applied to every unoccupied host state, a defect state orthogonal to the valence bands would have w_c = 1 and would move by Δ_c, however compact it is. But a correction known near the band edge says nothing about the high states needed to build a compact orbital. If each host state |bk⟩ has its own correction Δ_bk, diagonal in the host states, the same derivation gives

dε/dλ = Σ_bk Δ_bk |⟨bk|ψ⟩|².

Setting Δ_i = 0 below means that the outside orbital is assumed to need no correction. It does not follow from localization.

**How the weights arise**

For a potential U on one host site |0⟩, the Schrödinger equation is

(E − H₀)ψ = Uψ(0)|0⟩.

Multiply by (E − H₀)⁻¹ and take the component on |0⟩. With G(E) = ⟨0|(E − H₀)⁻¹|0⟩ and ψ(0) ≠ 0, the bound level obeys

1 = U G(E).

The component of ψ on host state |bk⟩ is Uψ(0)⟨bk|0⟩/(E − E_bk). Its square gives the weight of each band, so define

S_b = Σ_k |⟨bk|0⟩|²/(E − E_bk)².

The common factor U²|ψ(0)|² cancels on normalization:

w_c = S_c/(S_c + S_v).

For an outside orbital of energy ε_i and amplitude a, coupled to |0⟩ by a real V, the host part is φ = Va(E − H₀)⁻¹|0⟩. The orbital's equation, Ea = ε_i a + Vφ(0), becomes

E = ε_i + V²G(E).

Normalization reads |a|²[1 + V²(S_c + S_v)] = 1. Therefore

w_i = 1/[1 + V²(S_c + S_v)], w_c = V²S_c w_i.

In the corrected host, the same formulas hold with E_bk shifted by λΔ_b and ε_i by λΔ_i.

**A chain that can be solved**

Consider a chain with alternating sites A and B at energies m and −m, joined by nearest-neighbour hopping t. The Bloch Hamiltonian has off-diagonal element f = t(1 + e^(−ik)), with |f|² = 4t²cos²(k/2). Its bands are ±e_k, where

e_k = √[m² + 4t²cos²(k/2)].

The edges lie at ±m. From f*A_k = (E + m)B_k and |f|² = E² − m², the ratio |B_k|²/|A_k|² is (E − m)/(E + m). The weight on A is thus (1 + m/e_k)/2 in the conduction band and (1 − m/e_k)/2 in the valence band.

Insert these weights in G on an A site and combine the fractions:

G_A(E) = average over k of (E + m)/(E² − e_k²).

Put q = m² − E², positive in the gap. Then e_k² − E² = q + 2t² + 2t²cos k. The average of 1/(a + b cos k) is 1/√(a² − b²) for a > |b|, so

G_A(E) = −(E + m)/√[q(q + 4t²)].

For U < 0, insert this in 1 = U G_A, square, and divide by m + E:

U²(m + E) = (m − E)(m² − E² + 4t²).

Since dG_A/dE = −(S_c + S_v) < 0, and G_A runs from 0 at the valence edge to −∞ at the conduction edge, there is one such level.

Away from the defect, the wave must satisfy E² = m² + 2t²(1 + cos k). Setting k = π + iκ gives an amplitude decaying as e^(−κn), with n counted in cells and

cosh κ = 1 + (m² − E²)/(2t²).

**The shallow limit, where your rule works**

Let b = m − E be small. The level equation gives 2mU² ≈ 4t²b, or b ≈ mU²/(2t²). Near the conduction edge, e_k ≈ m + αp², where p = k − π and α = t²/(2m). The weight on A is nearly one, so

S_c ≈ (1/2π)∫dp/(b + αp²)² = 1/(4α^(1/2)b^(3/2)).

I used ∫dx/(1 + x²)² = π/2 over the whole line. S_v stays finite, hence

1 − w_c ≈ 4S_v α^(1/2)b^(3/2), proportional to |U|³.

The binding energy is of order U², but its change under the scissor correction is of order |U|³. The donor remains shallow and follows the conduction edge. These powers belong to this one-dimensional model with a short-range potential.

The opposite limit, U → −∞, shows why initial weights can mislead. The uncorrected level approaches the valence edge, with m + E ≈ 8mt²/U². The weight of the valence band on A vanishes there as αp²/(2m), but S_v still diverges as (m + E)^(−1/2), while S_c stays finite. Thus w_c → 0 at λ = 0. Yet the level does not simply follow the valence edge. For infinite |U| the level condition is G = 0. Before correction, the conduction and valence parts of G cancel at the valence edge. Opening the gap weakens the negative conduction part, so G becomes positive at the shifted edge and its zero moves up into the gap. The initial slope follows the valence edge; the finite shift does not.

**Numbers for five defects**

Take m = 0.50 eV, t = 1.00 eV and a cell length of 4.0 angstrom. These are model parameters, not those of SiC. With Δ_c = 0.40 eV and Δ_v = −0.20 eV, the edges move from ±0.50 eV to −0.70 and 0.90 eV, and the gap grows from 1.00 to 1.60 eV. I obtained the levels and weights by diagonalizing a ring of 200 cells containing one defect.

*Shallow donor, U = −0.30 eV on A.* The level moves from 0.478 to 0.878 eV, with initial w_c = 0.999. Its distance from the conduction edge changes only from 0.0219 to 0.0223 eV. A potential of +0.30 eV on B gives the mirror case: the shallow acceptor moves by −0.1996 eV, almost the shift of the valence edge.

*Deep site defect, U = −2.00 eV on A.* The level starts at 0.015 eV, near midgap, with w_c = 0.850 and w_v = 0.150. The first-order shift is

0.40 × 0.850 − 0.20 × 0.150 = 0.310 eV.

The full shift is 0.329 eV (0.0121 hartree), because w_c rises to 0.907 along the path. Moving the level rigidly with the conduction edge would put it 0.071 eV too high relative to the full model result. A midgap level can therefore still be mostly conduction-like.

*Deeper site defect, U = −5.00 eV on A.* The level starts at −0.3585 eV with w_c = 0.461 and w_v = 0.539. First order gives

0.40 × 0.461 − 0.20 × 0.539 = 0.077 eV,

whereas the full shift is 0.122 eV. The weight w_c grows to 0.595, so the initial weights give a poor estimate. This level follows neither edge. Its amplitude decays over 11.5 angstrom, compared with 8.1 angstrom for the previous defect. The less compact tail belongs to the state with less conduction weight, so a longer tail does not imply a larger upward shift.

*Outside orbital, V = 0.30 eV.* I chose ε_i so that this level starts at the same 0.015 eV as the U = −2.00 eV defect. At that energy G_A = 1/U = −0.50 eV⁻¹, and therefore

ε_i = E − V²G_A = 0.0151 + 0.0900 × 0.50 = 0.0601 eV.

The two levels have the same energy and the same decay length in the host, but the outside orbital has w_i = 0.917, w_c = 0.070 and w_v = 0.012. With Δ_i = 0, first order gives

0.40 × 0.0703 − 0.20 × 0.0124 = 0.0256 eV.

The full shift is 0.0166 eV (0.00061 hartree). It is smaller than the estimate. The level recedes from every host state: each conduction state moves away at the rate of d_c and each valence state at the rate of d_v. Both S_c and S_v fall, so w_i grows, here to 0.959. That alone does not fix the sign of the error, since a falling w_c lowers the slope while a falling w_v raises it. Here w_c drops from 0.0703 to 0.0315 and w_v only from 0.0124 to 0.0092, so the slope falls from 0.0256 eV to 0.40 × 0.0315 − 0.20 × 0.0092 = 0.0108 eV.

Here your rigid rule would be wrong by 0.383 eV relative to the full model result. Your colleague's rule of leaving the level fixed is nearly right, but only on the common potential scale. Relative to the valence edge, the level rises from 0.515 to 0.732 eV. Two levels with the same initial energy have thus moved by 0.329 and 0.017 eV. No rule based on position in the gap alone can give both results.

**Changing the division between the edges**

Now put the whole 0.60 eV gap correction on the conduction band and leave the valence band fixed. The U = −2.00 eV level ends 1.04 eV above the valence edge, as it did with the divided correction. The outside orbital ends 0.539 eV above that edge, instead of 0.732 eV. The first state lies wholly in the host space, so the division amounts to a change of energy zero. For the second state, with Δ_i held at zero, it changes the orbital's alignment with the host bands.

If the orbital remains outside the corrected bands and V becomes small, its shift with Δ_i = 0 is, to leading order, V² times the change of G(ε_i). With ε_i kept at 0.0601 eV, reducing V from 0.10 to 0.05 eV reduces the shift by a factor of 3.94, close to the limiting factor of four.

**When the orbital needs its own correction**

The statement that neither edge distance shrinks assumed Δ_i = 0. Give the outside orbital Δ_i = −0.50 eV, while restoring Δ_c = 0.40 eV and Δ_v = −0.20 eV. Its level moves from 0.015 to −0.450 eV, a shift of −0.465 eV. That is farther down than the valence edge itself moves. A localized level can therefore move outside the range set by the two edge shifts. The host gap cannot tell you Δ_i; it needs a calculation that treats the defect orbital itself. If the level reaches a band, it may cease to be an isolated bound state, and the formula can no longer be followed as above.

**What this means for your calculation**

Project the defect state on the host valence and conduction states to which your correction applies, using a common potential reference. If w_c is close to one and stays so as the correction is turned on, keeping the distance from the conduction edge is reasonable, as long as the defect potential W and the shape of the host bands need no correction of their own. A better functional can change both, and the weights do not show this. If the weights are mixed, use them for a first estimate, then include the host correction in the defect Hamiltonian and solve again. If a substantial part lies outside the corrected bands, determine the correction of that part too.

This concerns one-particle levels. For independent electrons at fixed geometry, adding an electron to the level costs ε, since the total energy is the sum of occupied levels. With interacting electrons, the other orbitals respond and the atoms may relax when the charge changes. A charge transition level is a difference of total energies that includes those responses, so the projected shift alone does not determine it.
